# Negative apparent activation energy in reactions through a trapped adsorbate

**Q:** I am told that a precursor molecule can react less readily with a surface when the surface is made hotter. Yet an elementary reaction over a barrier normally speeds up on heating. How can the two statements agree?

**A:** They concern different quantities. A rate constant says how quickly a molecule already on the surface reacts. The reaction probability says what fraction of arriving molecules react before they leave, so it depends on a competition.

Let $\alpha$ be the probability that a collision leaves the molecule trapped in a weakly bound state. Once trapped, it reacts with rate constant $k_r$ or desorbs with rate constant $k_d$. For now I assume that both exits are irreversible, that nothing reacts directly on impact, and that trapped molecules are too sparse to block one another.

**Q:** Then derive the fraction that reacts. I do not want it assumed that probabilities divide like rates.

**A:** Let $N(t)$ be the probability that a molecule trapped at time zero is still in the trapped state. Both exits deplete it:

$$\frac{dN}{dt}=-(k_r+k_d)N,\qquad N(0)=1,\qquad N(t)=e^{-(k_r+k_d)t}.$$

The probability of reacting between $t$ and $t+dt$ is $k_rN(t)\,dt$. Summing over all times gives

$$p=\int_0^\infty k_r e^{-(k_r+k_d)t}\,dt=\frac{k_r}{k_r+k_d}.$$

This $p$ is conditional on trapping. The reaction probability per collision is

$$S=\alpha p=\frac{\alpha k_r}{k_r+k_d}.$$

The exit times have probability density $(k_r+k_d)e^{-(k_r+k_d)t}$, whose mean is $\tau=1/(k_r+k_d)$. Hence $p=k_r\tau$. Heating raises $k_r$ but shortens the residence time $\tau$, and the product may go either way.

**Q:** Is this what is meant by a trapping-limited reaction?

**A:** Only in one regime. If $k_r\gg k_d$, then $p\approx1$ and $S\approx\alpha$: nearly every trapped molecule reacts, and trapping is the bottleneck. If $k_d\gg k_r$, most trapped molecules escape and $S\approx\alpha k_r/k_d$, which is much smaller than $\alpha$. The full formula covers both regimes.

**Q:** You gave the trapped molecule constant rates from the first instant. It has just fallen into a well and may still be hot. What entitles you to forget that?

**A:** Thermalisation does, if it is fast enough. A model shows what is needed. Let the adsorbate have levels $n=0,1,2,\dots$ with energies $n\varepsilon$ above the lowest. It reacts at rate $\nu_r$ from every level at or above the energy $E_r=m_r\varepsilon$, and desorbs at rate $\nu_d$ from every level at or above $E_d=m_d\varepsilon$. The surface, at temperature $T$, moves it between neighbouring levels.

If these moves are much faster than the losses, the surviving population keeps its Boltzmann shape. With $\beta=1/(k_BT)$ and $x=e^{-\beta\varepsilon}$, the geometric series $\sum_{n\ge0}x^n=1/(1-x)$ fixes the normalised weights as $w_n=(1-x)x^n$. The mean loss rate through exit $i$, where $i$ is $r$ or $d$, is then

$$k_i=\nu_i\sum_{n=m_i}^{\infty}(1-x)x^n
=\nu_i(1-x)\frac{x^{m_i}}{1-x}
=\nu_i x^{m_i}=\nu_i e^{-\beta E_i}.$$

Fast relaxation is thus sufficient for two things: a constant rate for each exit, whatever the arrival energy, and in this model the Arrhenius form of that rate.

**Q:** And if relaxation is not fast?

**A:** Then the arrival energy matters. Take $E_r=0.40$ eV, $E_d=0.60$ eV, $\nu_r=10^{11}\ \mathrm{s^{-1}}$ and $\nu_d=10^{13}\ \mathrm{s^{-1}}$. These are round model parameters, not those of a particular material. I use electronvolts, kelvins and seconds because atomic units would be awkward for surface kinetics.

With $\varepsilon=0.05$ eV, the reaction threshold is level 8 and the desorption threshold is level 12. Let the downward rate from level $n$ be $\gamma n$ and the upward rate be $\gamma(n+1)x$. These obey detailed balance, because

$$w_n\gamma(n+1)x=w_{n+1}\gamma(n+1).$$

Solving the escape problem with 50 levels at 500 K gives these reaction probabilities for a trapped molecule:

| $\gamma/\nu_d$ | start at level 0 | start at level 16 |
|---|---|---|
| $10^3$ | 0.5092 | 0.5089 |
| $1$ | 0.5597 | 0.3321 |
| $10^{-3}$ | 0.9991 | 0.0099 |

The branching formula gives 0.5092. In the first row the starting level hardly matters. That row shows the mathematical limit, not a realistic surface: it has $\gamma=10^{16}\ \mathrm{s^{-1}}$, far faster than atomic vibrations. Even the second row, with $\gamma=10^{13}\ \mathrm{s^{-1}}$, is comparable with the vibration frequency $\varepsilon/h=1.2\times10^{13}\ \mathrm{s^{-1}}$, and the lifetime widths of the threshold levels then exceed their spacing, so sharp levels are a poor picture there. At $\gamma=10^{12}\ \mathrm{s^{-1}}$ the two probabilities are 0.762 and 0.036. In the last row a hot molecule leaves before it cools. Both exits are open at level 16, so it reacts with probability close to $\nu_r/(\nu_r+\nu_d)=1/101=0.0099$. A cold molecule climbs slowly, meets the reaction threshold first, and almost always reacts before it reaches the desorption threshold. A molecule that starts cold still escapes with very nearly constant rates, and its column equals $k_r/(k_r+k_d)$ if the rates are those of the depleted population: in the second row $k_r$ and $k_d$ are 0.99 and 0.81 of their Arrhenius values, which gives 0.560. What slow exchange removes is the independence from arrival energy and the values $\nu_ie^{-\beta E_i}$. For those values, trapping alone is not enough. Exchange with the surface must also be fast enough to keep the levels above both thresholds at their Boltzmann populations, despite the losses from them.

**Q:** Suppose it is. How do you define an activation energy for $S$, which is a ratio and not a rate constant?

**A:** By the local slope of an Arrhenius plot. If a quantity were $Ae^{-\beta E}$ with constant $A$, minus the derivative of its logarithm with respect to $\beta$ would be $E$. I apply the same operation to $S$:

$$E_{\rm app}\equiv-\frac{d\ln S}{d\beta}.$$

The surface temperature varies, while the gas temperature and the flux of arriving molecules stay fixed. In the limit of vanishing coverage the reaction rate is flux times $S$, so it has the same apparent activation energy. Where that energy is small, a coverage of a few percent already changes it, as shown later.

Now take $\alpha$, $\nu_r$ and $\nu_d$ independent of surface temperature. Define $\Delta=E_d-E_r$ and the ratio

$$q=\frac{k_d}{k_r}=\frac{\nu_d}{\nu_r}e^{-\beta\Delta}.$$

Dividing numerator and denominator of $S$ by $k_r$ gives $S=\alpha/(1+q)$, so

$$\ln S=\ln\alpha-\ln(1+q).$$

Since $dq/d\beta=-\Delta q$,

$$\frac{d\ln S}{d\beta}=-\frac{1}{1+q}\frac{dq}{d\beta}=\frac{q}{1+q}\Delta.$$

Also $p=1/(1+q)$, hence $q/(1+q)=1-p$. With the minus sign of the definition,

$$E_{\rm app}=-(1-p)(E_d-E_r).$$

At any finite temperature $1-p$ is positive. The apparent activation energy is therefore negative if $E_d>E_r$, zero if the barriers are equal, and positive if $E_d<E_r$.

**Q:** A negative barrier sounds unphysical.

**A:** No barrier is negative here. Both $E_r$ and $E_d$ are positive, and both rate constants grow on heating. From 400 to 500 K, $k_r$ rises from $9.125\times10^5$ to $9.293\times10^6\ \mathrm{s^{-1}}$, a factor of about 10. Over the same interval $k_d$ rises from $2.756\times10^5$ to $8.959\times10^6\ \mathrm{s^{-1}}$, a factor of about 33. Reaction becomes faster, but escape gains more.

At 500 K the arithmetic is

$$p=\frac{9.293}{9.293+8.959}=0.509,\qquad \tau=\frac{1}{1.825\times10^7\ \mathrm{s^{-1}}}=5.48\times10^{-8}\ \mathrm{s}.$$

With $\alpha=0.8$ this gives $S=0.407$, and

$$E_{\rm app}=-(1-0.509)(0.20\ \mathrm{eV})=-0.098\ \mathrm{eV}.$$

There is also a picture in terms of energies. Let the bottom level of the well lie at $V_0$, and let the transition states for reaction and desorption lie at $V_r$ and $V_d$. Then

$$E_d-E_r=(V_d-V_0)-(V_r-V_0)=V_d-V_r.$$

The well depth cancels. If desorption has no barrier beyond the climb out of the well, $V_d$ is the energy of the free molecule, and $E_d>E_r$ means that the reaction transition state lies below it. Once thermalised, the molecule has lost its arrival energy and must regain some from the surface. It needs less to react than to leave, so cooling suppresses desorption more strongly than reaction. The well depth still affects the residence time $\tau$.

**Q:** Could I summarise the condition as "desorption is slower than reaction"?

**A:** No. The sign depends on which rate constant responds more strongly to temperature, not on which is larger. At 700 K in our example $k_d=4.788\times10^8\ \mathrm{s^{-1}}$ exceeds $k_r=1.319\times10^8\ \mathrm{s^{-1}}$. Desorption is faster, yet $E_{\rm app}=-0.157$ eV.

For the opposite case, take $E_r=0.60$ eV and $E_d=0.40$ eV, with $\nu_r=10^{13}$ and $\nu_d=10^9\ \mathrm{s^{-1}}$. At 500 K, $k_r=8.959\times10^6$ and $k_d=9.293\times10^4\ \mathrm{s^{-1}}$. Desorption is about a hundred times slower than reaction, but

$$E_{\rm app}=\frac{9.293\times10^4}{8.959\times10^6+9.293\times10^4}(0.20\ \mathrm{eV})=+0.002\ \mathrm{eV}.$$

It is small because almost every trapped molecule reacts, but it is positive. With constant prefactors and constant $\alpha$, a negative slope requires a higher barrier for desorption than for reaction, not a smaller rate constant.

**Q:** Your formula contains $p$, which varies with temperature. Then there is no single apparent activation energy.

**A:** Correct, unless the barriers are equal. For $E_d>E_r$, cooling sends $q$ to zero, so $p\to1$, $S\to\alpha$ and $E_{\rm app}\to0$. This is the trapping-limited end. Heating raises $q$ towards $\nu_d/\nu_r$. If that ratio is large, there is a range where $q\gg1$, and there

$$S\approx\frac{\alpha}{q}=\alpha\frac{\nu_r}{\nu_d}e^{\beta(E_d-E_r)},\qquad E_{\rm app}\approx-(E_d-E_r).$$

If $\nu_d$ is not much larger than $\nu_r$, this second regime is never reached. Since $q<\nu_d/\nu_r$ when $\Delta>0$, the magnitude of $E_{\rm app}$ stays below $\Delta\,\nu_d/(\nu_r+\nu_d)$.

The example runs between the two ends:

| $T$ (K) | $S$ | $E_{\rm app}$ (eV) |
|---|---|---|
| 300 | 0.767 | −0.008 |
| 400 | 0.614 | −0.046 |
| 600 | 0.259 | −0.135 |
| 800 | 0.123 | −0.169 |

Even at 800 K the limiting slope of −0.20 eV has not been reached. There $q=16.60/3.021=5.49$, so the approximation $S\approx\alpha/q$ gives 0.146, which is 18% above the full value. In this example $q$ reaches 10 only near 1010 K, so the second regime lies above the temperatures in the table.

The two exits are equally fast when $q=1$. Taking the logarithm of this condition gives

$$k_BT=\frac{E_d-E_r}{\ln(\nu_d/\nu_r)},$$

provided the right side is positive. Here it gives 504 K. Half the trapped molecules react, and $E_{\rm app}=-0.100$ eV, or $-9.65$ kJ/mol.

**Q:** If the plot is curved, how would I extract the barrier difference from data?

**A:** If $\alpha$ is known separately, rearrange $S=\alpha/(1+q)$ to $q=\alpha/S-1$ and take the logarithm:

$$\ln\left(\frac{\alpha}{S}-1\right)=\ln\frac{\nu_d}{\nu_r}-\beta(E_d-E_r).$$

This is a straight line in $\beta$. I tested it on the level model with fast relaxation, whose reaction probabilities come from the jumps between levels and not from the branching formula. A fit from 400 to 800 K returned $E_d-E_r=0.2000$ eV and $\nu_d/\nu_r=99.9$, against inputs of 0.20 eV and 100. That agreement needs the unrealistic $\gamma=10^{16}\ \mathrm{s^{-1}}$. The same fit returns 0.189 eV and 62 at $\gamma=10^{13}\ \mathrm{s^{-1}}$, and 0.167 eV and 15 at $\gamma=10^{12}\ \mathrm{s^{-1}}$, so in this model slower energy exchange biases both fitted values downwards. With constant prefactors, such data give the difference of the barriers, not either barrier alone. If $\nu_d/\nu_r$ changes with temperature, that change also enters the fitted slope. The value of $\alpha$ must be accurate too, above all near the trapping limit, where $\alpha/S-1$ is a small difference. At 400 K in our example $q=0.302$, and a 3% error in $\alpha$ changes the inferred $q$ by 13%.

**Q:** You have kept $\alpha$ constant. Surely a hotter surface may trap less well.

**A:** Then the term $\ln\alpha$ contributes too. Define $E_\alpha=-d\ln\alpha/d\beta$. Differentiating $\ln S=\ln\alpha+\ln p$ gives

$$E_{\rm app}=E_\alpha-(1-p)(E_d-E_r).$$

From $T=1/(k_B\beta)$ we have $dT/d\beta=-k_BT^2$, so

$$E_\alpha=k_BT^2\frac{d\ln\alpha}{dT}.$$

Trapping that weakens on heating makes this negative. Suppose, for illustration, that $\alpha=0.8\,e^{-T/T_0}$ with $T_0=2000$ K. Then $E_\alpha=-k_BT^2/T_0$, which is $-0.011$ eV at 500 K. If the barriers are equal, this is the whole apparent activation energy. A small negative slope is therefore not, by itself, evidence that $E_d>E_r$.

**Q:** What if the reaction transfers a hydrogen atom by tunnelling, so that $k_r$ does not follow an Arrhenius law?

**A:** The derivation of the branching formula used rates that are constant at a given temperature. It did not use the Arrhenius law. Define local activation energies $\mathcal E_i=-d\ln k_i/d\beta$. Then $d\ln q/d\beta=-(\mathcal E_d-\mathcal E_r)$, and the earlier differentiation gives

$$E_{\rm app}=E_\alpha-(1-p)(\mathcal E_d-\mathcal E_r).$$

The sign now depends on local slopes, which need not equal barrier heights. The trapped population must still be thermalised, and tunnelling must be included in $k_r$ itself.

**Q:** How much depends on the reaction being irreversible?

**A:** Suppose the first reaction product can return to the trapped state, but with probability $f$ it goes on to a permanent product instead. Assume that a returning molecule thermalises again before it reacts or desorbs. Let $P$ be the probability that a trapped molecule ends as permanent product. It reaches the first product with probability $p$. From there it either finishes, or returns and starts again:

$$P=pf+p(1-f)P.$$

Collecting the terms in $P$ and inserting $p=k_r/(k_r+k_d)$,

$$P=\frac{pf}{1-p(1-f)}=\frac{k_rf}{k_r+k_d-k_r(1-f)}=\frac{k_rf}{k_rf+k_d}.$$

The effective reaction rate constant is $k_rf$. If $f$ varies with temperature, its slope enters $\mathcal E_r$, and the difference $E_d-E_r$ no longer decides the sign alone.

**Q:** My last doubt concerns cold surfaces. You say that cooling raises the reaction probability towards $\alpha$. But a very cold surface would fill with molecules that do nothing.

**A:** It would, and there the low-coverage assumption fails. Let $F$ be the number of collisions per site per second and $\theta$ the fraction of sites holding a trapped molecule. Assume that an occupied site turns new arrivals away, and that a site is ready for use again immediately after reaction. Then

$$\frac{d\theta}{dt}=\alpha F(1-\theta)-(k_r+k_d)\theta.$$

Setting this to zero gives the steady coverage and the reaction rate per site:

$$\theta=\frac{\alpha F}{D},\qquad R=k_r\theta=\frac{\alpha Fk_r}{D},\qquad D=\alpha F+k_r+k_d.$$

If $\alpha F\ll k_r+k_d$, this returns $R=FS$. If $\alpha F\gg k_r+k_d$, the surface is full and $R\approx k_r$, with the ordinary positive activation energy $E_r$.

For the general case with constant $\alpha$, use $dD/d\beta=-(k_rE_r+k_dE_d)$:

$$E_R=-\frac{d\ln R}{d\beta}=E_r+\frac{1}{D}\frac{dD}{d\beta}=E_r-\frac{k_rE_r+k_dE_d}{D}.$$

Over the common denominator the terms in $k_rE_r$ cancel, leaving

$$E_R=\frac{\alpha FE_r-k_d(E_d-E_r)}{D}.$$

For $E_d>E_r$ the numerator falls as $k_d$ grows. The slope is thus positive on the cold side and negative on the hot side, and the rate has a maximum where

$$k_d=\frac{\alpha FE_r}{E_d-E_r},$$

provided this value is below $\nu_d$, which $k_d$ cannot exceed.

**Q:** Where does the maximum lie in your example?

**A:** With $F=10^4\ \mathrm{s^{-1}}$ per site, $\alpha F=8\times10^3\ \mathrm{s^{-1}}$, and the condition is

$$k_d=\frac{(8\times10^3)(0.40)}{0.20}=1.6\times10^4\ \mathrm{s^{-1}}.$$

Solving $k_d=\nu_de^{-E_d/(k_BT)}$ for temperature,

$$T=\frac{E_d}{k_B\ln(\nu_d/k_d)}=344\ \mathrm{K}.$$

Integrating the coverage equation in time and locating the zero slope numerically gives the same temperature. The maximum rate is $6.81\times10^3\ \mathrm{s^{-1}}$ per site, and the coverage there is only 5%. The surface is far from full when the sign changes. Near the trapping limit the negative slope is weak, so modest blocking can cancel it.

At 300 K the isolated-molecule formula gives $-0.008$ eV, but the steady rate has $E_R=+0.109$ eV. The low-coverage entry for 300 K in the earlier table therefore applies only at a much smaller flux. At 600 K the two descriptions agree closely, at about $-0.135$ eV. At 350 K, with a coverage of 4%, $E_R=-0.007$ eV against $-0.023$ eV for the isolated molecule.

**Q:** In atomic layer deposition the sites are used up, not renewed. Does your steady rate still apply?

**A:** No. There $S$ is the initial reaction probability on a fresh surface. Let $s$ be the fraction of sites still unreacted, and suppose that trapped molecules are sparse and that spent sites neither trap nor react. Each unreacted site is then consumed at rate $FS$:

$$\frac{ds}{dt}=-FSs,\qquad s(t)=e^{-FSt}.$$

At 500 K, $FS=4.07\times10^3\ \mathrm{s^{-1}}$, so the unreacted fraction falls by a factor $e$ in 0.25 ms. At 600 K, $FS=2.59\times10^3\ \mathrm{s^{-1}}$ and the time is 0.39 ms. In this model the hotter surface needs a longer exposure, although every site still reacts in the end. Given a long enough exposure, the negative activation energy changes how fast the half-cycle saturates, not the final number of reacted sites. A pulse of fixed length may end too early: after 1 ms, 1.7% of the sites are still unreacted at 500 K and 7.5% at 600 K. The model also leaves out any change with temperature in the number of reactive sites, which can matter on a real surface.

## Calculated quantities

```
Barriers E_r, E_d = 0.40, 0.60 eV
Prefactors nu_r, nu_d = 1.0e+11, 1.0e+13 1/s
Trapping alpha = 0.80; flux = 1.0e+04 1/s per site
T(K)  k_r(1/s)   k_d(1/s)   p       S       E_app(eV)
300   1.907e+04  8.326e+02  0.9582  0.7665  -0.0084
400   9.125e+05  2.756e+05  0.7680  0.6144  -0.0464
500   9.293e+06  8.959e+06  0.5092  0.4073  -0.0982
600   4.367e+07  9.125e+07  0.3237  0.2589  -0.1353
700   1.319e+08  4.788e+08  0.2159  0.1727  -0.1568
800   3.021e+08  1.660e+09  0.1539  0.1232  -0.1692
Equal-rate temperature = 504.0 K
E_app there = -0.1000 eV = -9.65 kJ/mol
Residence time at 500 K = 5.479e-08 s
Ladder: spacing 0.05 eV, 50 levels, hot start = level 16
Ladder at 500 K: relaxation/nu_d, p cold start, p hot start
  1e+03  0.5092  0.5089
  1e+00  0.5597  0.3321
  1e-03  0.9991  0.0099
Straight-line fit to fast-ladder data, 400 to 800 K:
  E_d-E_r = 0.2000 eV; nu_d/nu_r = 99.9
Swapped case, 500 K: E_r 0.60, E_d 0.40 eV; nu 1e13, 1e9 1/s
  k_r = 8.959e+06, k_d = 9.293e+04 1/s
  E_app = 0.00205 eV
Equal barriers, alpha = 0.8*exp(-T/2000 K), 500 K:
  E_app = -0.0108 eV
Finite coverage: T(K), rate (1/s per site), E_app (eV)
  250  778.8  0.3605
  300  5467.4  0.1087
  350  6791.9  -0.0068
  400  6103.0  -0.0434
  600  2589.1  -0.1352
k_d at maximum rate = 1.600e+04 1/s
Temperature of maximum rate = 343.8 K
Same from time integration = 343.8 K
Maximum rate = 6806.0 1/s per site
Coverage there = 0.0498
```
